# Direct-Flight Transmission of a Long Trench by Hottel's Crossed Strings

## I. The theorem and its proof

**Theorem.** A straight trench of unlimited length has width $w$, depth $L$, parallel vertical walls and a flat floor. Under the assumptions below, the fraction of entering molecules that reach the floor before touching a wall is

$$
F=\sqrt{1+\left(\frac{L}{w}\right)^2}-\frac{L}{w}.
$$

The assumptions are these.

1. Molecules enter uniformly over the width of the mouth.
2. Their directions follow the cosine law: the flux per unit solid angle is proportional to $\cos\theta$, where $\theta$ is the angle from the downward normal of the mouth.
3. Inside the trench they fly in straight lines, without colliding with each other.
4. Their size is negligible compared with $w$.

The theorem concerns the first flight. What happens to a molecule after it has touched a wall does not enter, so $F$ does not depend on whether walls adsorb, reflect or re-emit. For the same reason $F$ is in general smaller than the total transmission, which also counts molecules that arrive after wall contacts.

### Where the cosine law comes from

Let the gas above the mouth have number density $n$, mean speed $\bar v$ and velocities distributed equally over all directions. Consider molecules of speed $v$ that cross an area $dA$ during a time $dt$ at angle $\theta$ to its normal. At the start of that time they occupy a slanted cylinder of volume $v\,dt\cos\theta\,dA$. A share $d\Omega/(4\pi)$ of the molecules there moves into the solid angle $d\Omega$. Averaging over speeds gives the flux

$$
dJ=\frac{n\bar v}{4\pi}\cos\theta\,d\Omega .
$$

Over the hemisphere of entering directions,

$$
\int\cos\theta\,d\Omega
=2\pi\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta=\pi ,
$$

so the total flux is $J=n\bar v/4$. Dividing $dJ$ by $J$ gives the normalized distribution of directions,

$$
\frac{dJ}{J}=\frac{1}{\pi}\cos\theta\,d\Omega .
$$

The speed has dropped out. The fraction $F$ is therefore the same for light and heavy molecules and for hot and cold gas, provided the assumptions hold. The argument also requires that the mouth hardly disturbs the gas above it, which is reasonable when $w$ is much smaller than the mean free path and the surface around the trench captures few of the arriving molecules. A surface that captures most of them draws a net flow of gas toward itself, and the entering directions are then more concentrated about the normal than the cosine law says.

### Reduction to the cross-section

Let $x$ run across the trench from one wall to the other, $y$ along it, and $z$ downward from the mouth. Describe a direction by its tilt $\psi$ along the trench and by the angle $\phi$ that its projection on the cross-section makes with the downward normal. The unit vector is

$$
\mathbf u=(\cos\psi\sin\phi,\ \sin\psi,\ \cos\psi\cos\phi),
$$

with both angles between $-\pi/2$ and $\pi/2$.

**Lemma 1 (projected cosine law).** The angle $\phi$ has the probability density $\tfrac12\cos\phi$. Equivalently, $\sin\phi$ is uniformly distributed between $-1$ and $1$.

*Proof.* The $z$ component of $\mathbf u$ is $\cos\theta=\cos\psi\cos\phi$. The angles $\psi$ and $\phi$ are a latitude and a longitude about the $y$ axis, so $d\Omega=\cos\psi\,d\psi\,d\phi$. Hence

$$
\frac1\pi\cos\theta\,d\Omega
=\frac1\pi\cos\phi\,\cos^2\psi\,d\psi\,d\phi .
$$

Since $\cos^2\psi=(1+\cos2\psi)/2$, and the integral of $\cos2\psi$ from $-\pi/2$ to $\pi/2$ vanishes,

$$
\int_{-\pi/2}^{\pi/2}\cos^2\psi\,d\psi=\frac{\pi}{2}.
$$

Integration over $\psi$ therefore leaves $\tfrac12\cos\phi\,d\phi$. With $q=\sin\phi$ we have $dq=\cos\phi\,d\phi$, so the density of $q$ is the constant $\tfrac12$. $\square$

The joint density is a product of a function of $\phi$ and a function of $\psi$. The two angles are thus independent, and $\psi$ has the density $(2/\pi)\cos^2\psi$.

The walls and floor look the same at every $y$. Which surface is hit first depends on the entry position $x$ and on $\phi$, while $\psi$ changes the length of the flight and the place of impact along the trench. The three-dimensional problem has become a plane one. In the plane, the share of molecules with angles between $\phi_1$ and $\phi_2$ is

$$
\int_{\phi_1}^{\phi_2}\frac12\cos\phi\,d\phi
=\frac12(\sin\phi_2-\sin\phi_1).
$$

### Exchange between two strips

In the cross-section, every flat surface is a line segment. Let segment $i$ have length $a_i$. Imagine that it emits molecules uniformly along its length, with the cosine law about its own normal, and let $F_{ij}$ be the share that lands first on segment $j$. This emission is a device for defining a geometrical number. It makes no claim about real walls. Define the exchange length

$$
E_{ij}=a_iF_{ij}.
$$

**Lemma 2 (reciprocity).** If two segments have an unobstructed view of each other, then $E_{ij}=E_{ji}$.

*Proof.* Take an element $ds_i$ and an element $ds_j$ at distance $r$ in the cross-section. Let $\phi_i$ and $\phi_j$ be the angles between their connecting line and their respective normals. Seen from $ds_i$, the element $ds_j$ has the apparent length $\cos\phi_j\,ds_j$ and therefore covers the angle $d\phi=\cos\phi_j\,ds_j/r$. By Lemma 1 it receives the share $\tfrac12\cos\phi_i\,d\phi$ of what $ds_i$ emits. Averaging over the emitter and multiplying by its length gives

$$
E_{ij}=\frac12\int\!\!\int
\frac{\cos\phi_i\cos\phi_j}{r}\,ds_j\,ds_i .
$$

Exchanging the labels leaves the integrand unchanged. The integrand is not negative, so the order of integration may also be exchanged. If the segments share a corner, $1/r$ grows without limit there, but the integral stays finite: the inner integral is a share of emitted molecules and cannot exceed one. $\square$

The formula also shows that $E_{ij}$ depends on the two segments alone, as long as nothing stands between them. This permits the use of imaginary lines as sides of a closed figure.

**Lemma 3 (triangle rule).** For a triangle with sides $a_1,a_2,a_3$,

$$
E_{12}=\frac{a_1+a_2-a_3}{2}.
$$

*Proof.* A flat side cannot send a molecule directly to itself. Everything it emits into the triangle must land on one of the other two sides. With reciprocity, the balances of the three sides are

$$
a_1=E_{12}+E_{13},\qquad
a_2=E_{12}+E_{23},\qquad
a_3=E_{13}+E_{23}.
$$

Add the first two equations and subtract the third. The terms $E_{13}$ and $E_{23}$ cancel, which leaves $a_1+a_2-a_3=2E_{12}$. $\square$

The right-hand side is positive for a true triangle, because two sides together are longer than the third. If the triangle collapses so that side 3 lies along sides 1 and 2 joined end to end, then $a_3=a_1+a_2$ and the exchange vanishes. Two segments on the same straight line do not see each other.

### The crossed strings

**Proposition (Hottel's rule for a convex quadrilateral).** Let $A,B,C,D$ be the corners of a convex quadrilateral in order around its edge. The exchange length between the opposite sides $AB$ and $CD$ is

$$
E_{AB,CD}=\frac{(AC+BD)-(AD+BC)}{2}.
$$

Here two letters denote the distance between two corners. If strings are stretched between the ends of the two sides, $AC$ and $BD$ cross, and $AD$ and $BC$ do not.

*Proof.* First consider the exchange between $AB$ and its neighbour $AD$. Together with the diagonal $BD$, they form a triangle. A triangle is convex, so each straight flight from $AB$ to $AD$ stays inside it. The diagonal can serve as the third side without changing the exchange between the other two. Lemma 3 gives

$$
E_{AB,AD}=\frac{AB+AD-BD}{2}.
$$

In the same way, the triangle with corners $A,B,C$ gives

$$
E_{AB,BC}=\frac{AB+BC-AC}{2}.
$$

Everything that leaves $AB$ into the quadrilateral lands on one of the other three sides:

$$
AB=E_{AB,CD}+E_{AB,AD}+E_{AB,BC}.
$$

Solving for the first term on the right and inserting the two triangle results,

$$
E_{AB,CD}=AB-\frac{AB+AD-BD}{2}-\frac{AB+BC-AC}{2}.
$$

The two halves of $AB$ cancel the whole one. What remains is the stated formula. $\square$

**Proof of the theorem.** Let $AB$ be the mouth and $CD$ the floor, with $D$ below $A$ and $C$ below $B$. Then $AB=CD=w$ and $AD=BC=L$. By Pythagoras, both diagonals have the length

$$
d=\sqrt{w^2+L^2}.
$$

The proposition gives the exchange length between mouth and floor:

$$
E=\frac{2d-2L}{2}=d-L .
$$

The transmitted fraction is this length divided by the width of the emitting mouth:

$$
F=\frac{d-L}{w}
=\frac{\sqrt{w^2+L^2}}{w}-\frac Lw
=\sqrt{1+\left(\frac Lw\right)^2}-\frac Lw .
\qquad\square
$$

The strings thus express a balance. Each wall takes $(w+L-d)/2$ from the mouth's supply $w$, and the floor takes the remaining $d-L$.

### A second proof, and the flux at each point

The theorem can also be found without strings. From a mouth point at distance $x$ from the left wall, the floor's right edge lies at an angle with tangent $(w-x)/L$, and its left edge at one with tangent $-x/L$. Converting tangents to sines and applying Lemma 1, the share reaching the floor is

$$
f(x)=\frac12\left[
\frac{x}{\sqrt{x^2+L^2}}
+\frac{w-x}{\sqrt{(w-x)^2+L^2}}
\right].
$$

The derivative of $\sqrt{x^2+L^2}$ is $x/\sqrt{x^2+L^2}$, so

$$
\int_0^w\frac{x}{\sqrt{x^2+L^2}}\,dx
=\sqrt{w^2+L^2}-L=d-L .
$$

The substitution $x\to w-x$ turns the second term into the first. The average is therefore

$$
\frac1w\int_0^w f(x)\,dx
=\frac1w\cdot\frac12\cdot2(d-L)=\frac{d-L}{w}=F .
$$

This route also gives local information. Mouth and floor are congruent, and the kernel in Lemma 2 is symmetric. A floor point at distance $x$ from the left wall therefore receives the direct flux $Jf(x)$ when the mouth supplies the flux $J$. At the centre and at a corner,

$$
f(w/2)=\frac{w/2}{\sqrt{w^2/4+L^2}},\qquad
f(0)=\frac{w}{2\sqrt{w^2+L^2}} .
$$

Their ratio is

$$
\frac{f(w/2)}{f(0)}=
\sqrt{\frac{w^2+L^2}{w^2/4+L^2}} .
$$

It tends to 2 for a very shallow trench, where a corner point loses half its view to the adjacent wall. It tends to 1 for a deep trench, where the mouth looks small from everywhere on the floor. Direct flux is then nearly uniform over the floor, although it is weak.

**Remark (sloping walls).** The proposition also covers a symmetric trench whose mouth width $w_m$ differs from its floor width $w_f$. The horizontal extent of a crossed string is $(w_m+w_f)/2$, and that of an uncrossed string is $(w_m-w_f)/2$ in magnitude. Hence

$$
E=\sqrt{L^2+\frac{(w_m+w_f)^2}{4}}
-\sqrt{L^2+\frac{(w_m-w_f)^2}{4}} .
$$

For $L$ much larger than both widths, $\sqrt{L^2+b^2}\approx L+b^2/(2L)$. The difference of the two squares is $w_mw_f$, so $E\approx w_mw_f/(2L)$. The mean direct flux on the floor is $JE/w_f\approx Jw_m/(2L)$. To this order it depends on the mouth width and the depth, and not on the floor width.

## II. Limits, wall re-emission and a worked trench

The symbols carried over are the width $w$, the depth $L$, the diagonal $d=\sqrt{w^2+L^2}$ and the direct-flight fraction $F=(d-L)/w$. The angle $\phi$ is measured in the cross-section from the mouth normal and has the density $\tfrac12\cos\phi$. The tilt $\psi$ along the trench is independent of $\phi$ and has the density $(2/\pi)\cos^2\psi$. Write $a=L/w$ for the aspect ratio, so that

$$
F=\sqrt{1+a^2}-a .
$$

### Shallow and deep trenches

The product $(\sqrt{1+a^2}-a)(\sqrt{1+a^2}+a)$ equals $1+a^2-a^2=1$. Therefore

$$
F=\frac{1}{a+\sqrt{1+a^2}} .
$$

The denominator grows with $a$, so $F$ falls steadily from 1 towards 0. This form also avoids subtracting two nearly equal numbers when $a$ is large.

For small $a$, $\sqrt{1+a^2}\approx1+a^2/2$ and

$$
F\approx1-a+\frac{a^2}{2}.
$$

The leading loss, $a=L/w$, is shared by two walls. Each low wall intercepts $L/2$ of exchange length: it receives half the flux that an open horizontal surface of the same area would receive, because it faces half of the incoming directions.

For large $a$, take $a$ out of the root:

$$
\sqrt{1+a^2}=a\sqrt{1+\frac1{a^2}}
=a+\frac1{2a}-\frac1{8a^3}+\cdots ,
$$

and hence

$$
F=\frac1{2a}-\frac1{8a^3}+\cdots .
$$

The first term is $w/(2L)$. It has a direct meaning: from the mouth, the floor covers an angle of about $w/L$ around the normal, where the projected density is $\tfrac12$. The second term divided by the first is $1/(4a^2)$ in magnitude, which estimates the relative error of $w/(2L)$.

To find the aspect ratio that gives a chosen $F$, write $F+a=\sqrt{1+a^2}$ and square both sides. The terms $a^2$ cancel, leaving $F^2+2aF=1$, so

$$
a=\frac{1-F^2}{2F}.
$$

For $F=0.01$ this is $0.9999/0.02=49.995$. At an aspect ratio of about 50, one entering molecule in a hundred reaches the floor directly.

### Molecules that return from the walls

Counting the molecules that reach the floor after wall contacts requires a model of the walls. Assume that each wall hit leads to sticking with probability $s$, independent of position, direction and earlier hits. A molecule that does not stick leaves from the same depth with the cosine law about the wall normal. Molecules that leave through the mouth are lost, and a molecule is counted only when it first reaches the floor. Repeated impacts on a floor that does not capture every molecule are left out. They can be numerous: if neither walls nor floor capture anything, the gas in the trench is in equilibrium with the gas above, and the floor receives the full flux $J$.

Let $P(z)$ be the probability that a molecule leaving a wall at depth $z$ eventually reaches the floor. Measure its projected angle $\chi$ from the wall normal, positive downward. The opposite wall's bottom corner is at the angle $\chi_0$ with

$$
\sin\chi_0=\frac{L-z}{\sqrt{(L-z)^2+w^2}} .
$$

Directions from $\chi_0$ to $\pi/2$ lead straight to the floor. By Lemma 1, applied to the wall, their share is

$$
G(z)=\frac12\left[1-\frac{L-z}{\sqrt{(L-z)^2+w^2}}\right].
$$

A landing point at depth $z'$ on the opposite wall has $\sin\chi=(z'-z)/\sqrt{(z'-z)^2+w^2}$. Half the derivative of this expression with respect to $z'$ is the density of landing depths:

$$
K(z,z')=\frac{w^2}{2[(z'-z)^2+w^2]^{3/2}} .
$$

A molecule leaving the wall either reaches the floor directly, or lands on the opposite wall, survives with probability $1-s$ and starts again, or escapes. Thus

$$
P(z)=G(z)+(1-s)\int_0^LK(z,z')P(z')\,dz' .
$$

The first wall hits of entering molecules are distributed in a way that the theorem itself supplies. The share still untouched at depth $z$ is $F$ with $L$ replaced by $z$, namely $(\sqrt{z^2+w^2}-z)/w$. The rate at which this share decreases is the density of first hits on both walls together:

$$
m(z)=\frac1w\left[1-\frac{z}{\sqrt{z^2+w^2}}\right].
$$

The total transmission is therefore

$$
T(s)=F+(1-s)\int_0^Lm(z)P(z)\,dz .
$$

For $s=1$ the second term vanishes and $T=F$. Repeated insertion of the equation for $P$ into itself produces one nonnegative contribution for each number $k$ of wall hits, multiplied by $(1-s)^k$. Raising $s$ cannot raise any of them, so $T$ does not increase with $s$.

### Worked example: TiCl$_4$ in a trench during TiN deposition

Take $w=50$ nm, $L=500$ nm, a trench length of 5000 nm, a pressure of 1 Torr and a temperature of 673 K. The gas is treated as pure TiCl$_4$ vapour, with molecular mass 189.67 u and a rough molecular diameter of 0.6 nm.

The diagonal is

$$
d=\sqrt{50^2+500^2}\ \text{nm}=502.4938\ \text{nm}.
$$

The crossed strings exceed the uncrossed ones by $d-L=2.4938$ nm each, and

$$
F=\frac{2.4938}{50}=0.0499 .
$$

About 5.0 % of the entering molecules go directly to the floor, and 95.0 % first hit a wall. The deep-trench estimate $w/(2L)=0.0500$ is high by about 0.25 % of $F$. An independent average over three-dimensional cosine-law directions gives 0.04987, against 0.04988 from the strings.

For the arrival rate, use $J=n\bar v/4$ with $n=p/(k_BT_g)$ and the equilibrium mean speed $\bar v=\sqrt{8k_BT_g/(\pi M)}$. Here $p$ is pressure, $T_g$ gas temperature, $M$ molecular mass and $k_B$ Boltzmann's constant. Since $\tfrac14\sqrt{8/\pi}=1/\sqrt{2\pi}$,

$$
J=\frac{p}{k_BT_g}\sqrt{\frac{k_BT_g}{2\pi M}}
=\frac{p}{\sqrt{2\pi Mk_BT_g}} .
$$

This gives $9.83\times10^5$ molecules per nm$^2$ per second at the mouth. The direct rate at the floor is

$$
0.0499\times9.83\times10^5
\approx4.9\times10^4\ \text{nm}^{-2}\,\text{s}^{-1}.
$$

At small $s$, wall re-emission substantially raises the share of molecules that reach the floor. For a trench of unlimited length with the same width and depth, so that end walls are left out, the integral equation and a simulation of 400,000 molecules for each $s$ give the following totals.

| $s$ | $T$, equation | $T$, simulation | $T/F$ |
|---:|---:|---:|---:|
| 0 | 0.2406 | 0.2411 | 4.82 |
| 0.01 | 0.2069 | 0.2069 | 4.15 |
| 0.10 | 0.0991 | 0.0978 | 1.99 |

The sticking values are assumed round numbers. The first two rows agree within one standard deviation of the simulated count. In the last row the difference is 0.0013, about 2.8 standard deviations. That is within the test's limit of five, but larger than usual scatter, and this single run does not establish its cause. It amounts to 1.3 % of $T$ and does not affect the conclusion: for nonsticking walls most first arrivals at the floor come by way of the walls, while at $s=0.10$ about half come directly.

### How far the other assumptions move the result

**Gas collisions.** For hard spheres of diameter $\delta$, two molecules collide when their centres pass within $\delta$, so the cross-section is $\pi\delta^2$. The difference of two independent equilibrium velocities has twice the variance of one velocity in each component. Its mean magnitude is therefore $\sqrt2\,\bar v$. The collision rate is $\sqrt2\,n\pi\delta^2\bar v$, and the mean free path is

$$
\lambda=\frac{\bar v}{\sqrt2\,n\pi\delta^2\bar v}
=\frac{k_BT_g}{\sqrt2\,\pi\delta^2p}\approx44\ \text{µm}.
$$

Because the diameter is rough and enters squared, this is only an estimate. The Knudsen number $\lambda/w$ is roughly 900. The length of the flight matters too. A direct flight has length $L/(\cos\phi\cos\psi)$. In a deep trench $\cos\phi\approx1$ for transmitted molecules, and the mean of $1/\cos\psi$ is

$$
\frac2\pi\int_{-\pi/2}^{\pi/2}\cos\psi\,d\psi=\frac4\pi .
$$

The mean direct path is thus about $4L/\pi$; the computed value is 637 nm. Divided by $\lambda$, it gives a collision chance of roughly 1.5 % per direct flight if the gas in the trench is as dense as the gas above the mouth. In the pure vapour assumed here, capture on the walls or floor lowers the density inside, and with it this chance. A carrier gas is not captured, and gaseous reaction products add to the gas in the trench, so with either present the density need not fall. Molecules that bounce between the walls travel farther, and this figure does not cover them.

**Finite length.** Let the trench have end walls a distance $B$ apart. A molecule moves along the trench by $L\tan\psi/\cos\phi$ before reaching the floor. For $B\gg L\gg w$, the share lost to the end walls is approximately the mean magnitude of this displacement divided by $B$:

$$
\frac LB\,\frac2\pi\int_{-\pi/2}^{\pi/2}
|\sin\psi|\cos\psi\,d\psi
=\frac{2L}{\pi B}.
$$

The integral equals 1, because each half of the range contributes $\tfrac12$. With $L/B=0.1$ the estimated loss is 6.4 % of $F$. The full finite-length calculation gives 0.0467, which is also 6.4 % below $F$.

**Direction of entry.** Suppose the flux per solid angle were proportional to $\cos^2\theta$. Since $\int\cos^2\theta\,d\Omega=2\pi/3$ over the hemisphere, the normalized distribution is $\frac{3}{2\pi}\cos^2\theta\,d\Omega$. Its projection contains $\int\cos^3\psi\,d\psi=4/3$ and becomes $(2/\pi)\cos^2\phi$. Near $\phi=0$ this exceeds the cosine-law density $\tfrac12$ by the factor $4/\pi$. A deep trench accepts mainly these angles, so its direct transmission rises by about 27 %. The computed value for the example is 0.0634. The stated theorem does not apply to such a forward-peaked flux.

**Film growth and molecular size.** A 10 nm film on each wall reduces the width from 50 to 30 nm. If the floor and the top surface rise equally, the depth stays at 500 nm. The transmission then falls to 0.0300, which is 40 % below its initial value. This follows the deep-trench law $F\approx w/(2L)$. Reducing the original width by one molecular diameter, as a rough allowance for size, lowers $F$ by 1.2 %.

### Relation to a real deposition process

The dimensions, temperature and pressure are rough values in the regime of TiN deposition from TiCl$_4$, and are not data for a particular reactor. If a carrier gas makes up much of the 1 Torr, the partial pressure of TiCl$_4$ is lower, and its arrival rates fall in proportion. The mean free path also changes, but $F$ does not while the flow remains free molecular. Ignoring wall contacts matters most when sticking is weak: in the wall model used here, re-emission multiplies the number of molecules that reach the floor at least once by 4.82 for $s=0$ and by 1.99 for $s=0.10$, while for $s=1$ it adds nothing. Real sticking can vary with surface coverage and position, which a constant $s$ leaves out. Film growth also has a large effect, lowering $F$ by 40 % for the stated thickness. The direct fraction is therefore suited to estimating first-flight arrivals in a straight, long trench. An exposure time also needs the wall reactions and the changing width. The numerical output lists the values used here.

## Computed values

```
Direct transmission F for aspect ratio L/w:
  L/w =  0.5: F = 0.61803
  L/w =  1.0: F = 0.41421
  L/w =  2.0: F = 0.23607
  L/w =  5.0: F = 0.09902
  L/w = 10.0: F = 0.04988
  L/w = 20.0: F = 0.02498
  L/w = 50.0: F = 0.01000
L/w at which F = 0.01: 49.995
Example inputs (TiCl4 vapour, TiN film):
  width w = 50 nm, depth L = 500 nm
  trench length = 5000 nm
  pressure = 1.0 Torr, T = 673 K
  molecular mass = 189.67 u, diameter = 0.6 nm
  final film thickness = 10 nm
Strings:
  diagonal d = 502.4938 nm
  d - L = 2.4938 nm
  direct transmission F = 0.04988
  same from 3D ray average = 0.04987
  deep-trench estimate w/(2L) = 0.05000
  share first hitting a wall = 0.95012
Arrival rates:
  at mouth = 9.832e+05 per nm2 per s
  direct at floor = 4.904e+04 per nm2 per s
Total transmission with wall re-emission:
  s = 0.00: 0.2406 (simulated 0.2411), total/F = 4.82
  s = 0.01: 0.2069 (simulated 0.2069), total/F = 4.15
  s = 0.10: 0.0991 (simulated 0.0978), total/F = 1.99
Other neglected effects:
  F after film growth = 0.02997 (-39.9 %)
  F at finite length = 0.04671 (-6.4 %)
  F with width less one diameter = 0.04928 (-1.2 %)
  F for cos^2 entry flux = 0.06344 (+27.2 %)
  mean free path = 43.6 um
  Knudsen number (free path / w) = 871
  mean direct path = 637 nm
  mean direct path / free path = 1.46 %
```
